\section*{Band projector, density and band energy in Wannier form}

\subsection*{Statement}

Let $J$ Bloch bands of a lattice-periodic, spin-independent one-electron Hamiltonian $H$ be filled with two electrons per state. Let $w_{n\mathbf R}$, with $n=1,\dots,J$, be Wannier functions built from these bands with any unitary $J\times J$ matrix $U(\mathbf k)$ that is periodic in reciprocal space. Then the projector onto the bands is
\begin{equation}
P=\sum_{m=1}^{J}\sum_{\mathbf k}|\psi_{m\mathbf k}\rangle\langle\psi_{m\mathbf k}|
=\sum_{n=1}^{J}\sum_{\mathbf R}|w_{n\mathbf R}\rangle\langle w_{n\mathbf R}| ,
\label{eq:P}
\end{equation}
the electron number density is
\begin{equation}
n(\mathbf r)=2\sum_{n=1}^{J}\sum_{\mathbf R}|w_n(\mathbf r-\mathbf R)|^2 ,
\label{eq:n}
\end{equation}
and the band energy per primitive cell is
\begin{equation}
E_{\rm cell}=\frac{2}{N}\sum_{m=1}^{J}\sum_{\mathbf k}\varepsilon_{m\mathbf k}
=2\sum_{n=1}^{J}\langle w_{n\mathbf 0}|H|w_{n\mathbf 0}\rangle .
\label{eq:E}
\end{equation}
The left-hand side of each equation does not contain $U$, so all three quantities are the same for every choice of $U$. Here $w_n$ stands for $w_{n\mathbf 0}$, and the band energy is the sum of the occupied one-electron eigenvalues.

\subsection*{Conventions}

The crystal is a region of $N$ primitive cells with periodic boundary conditions. It has $N$ lattice vectors $\mathbf R$ and $N$ allowed wave vectors $\mathbf k$. Integrals and inner products extend over the region, and $\mathbf r-\mathbf R$ is taken modulo its periods. The Bloch functions are orthonormal and obey
\begin{equation}
H\psi_{m\mathbf k}=\varepsilon_{m\mathbf k}\psi_{m\mathbf k},\qquad
\psi_{m\mathbf k}(\mathbf r+\mathbf R)=e^{i\mathbf k\cdot\mathbf R}\psi_{m\mathbf k}(\mathbf r),
\label{eq:bloch}
\end{equation}
and $\mathbf k$ and $\mathbf k+\mathbf G$ label the same function for every reciprocal lattice vector $\mathbf G$. The Wannier functions are
\begin{equation}
|w_{n\mathbf R}\rangle=\frac{1}{\sqrt N}\sum_{\mathbf k}e^{-i\mathbf k\cdot\mathbf R}
\sum_{m=1}^{J}|\psi_{m\mathbf k}\rangle U_{mn}(\mathbf k).
\label{eq:w}
\end{equation}
By the Bloch condition, $\psi_{m\mathbf k}(\mathbf r-\mathbf R)=e^{-i\mathbf k\cdot\mathbf R}\psi_{m\mathbf k}(\mathbf r)$. Inserting this in \eqref{eq:w} gives
\begin{equation}
w_{n\mathbf R}(\mathbf r)=w_n(\mathbf r-\mathbf R).
\label{eq:shift}
\end{equation}

Two lattice sums are needed:
\begin{equation}
\sum_{\mathbf R}e^{-i(\mathbf k-\mathbf k')\cdot\mathbf R}=N\delta_{\mathbf k\mathbf k'},\qquad
\sum_{\mathbf k}e^{i\mathbf k\cdot(\mathbf R-\mathbf R')}=N\delta_{\mathbf R\mathbf R'} .
\label{eq:sums}
\end{equation}
For equal labels every term is 1. For $\mathbf k\neq\mathbf k'$ there is a lattice vector $\mathbf A$ with $e^{-i(\mathbf k-\mathbf k')\cdot\mathbf A}\neq1$. Replacing $\mathbf R$ by $\mathbf R+\mathbf A$ permutes the terms and also multiplies the sum by this factor, so the sum is zero. The second sum follows in the same way from a shift of $\mathbf k$ by an allowed wave vector.

\subsection*{First derivation: Bloch sums}

\paragraph{Projector.} Define the mixed Bloch functions
\begin{equation}
|\phi_{n\mathbf k}\rangle=\sum_{m}|\psi_{m\mathbf k}\rangle U_{mn}(\mathbf k).
\end{equation}
For one value of $n$, definition \eqref{eq:w} and the first sum in \eqref{eq:sums} give
\begin{align}
\sum_{\mathbf R}|w_{n\mathbf R}\rangle\langle w_{n\mathbf R}|
&=\frac1N\sum_{\mathbf k\mathbf k'}\Big(\sum_{\mathbf R}e^{-i(\mathbf k-\mathbf k')\cdot\mathbf R}\Big)
|\phi_{n\mathbf k}\rangle\langle\phi_{n\mathbf k'}| \nonumber\\
&=\sum_{\mathbf k}|\phi_{n\mathbf k}\rangle\langle\phi_{n\mathbf k}| .
\end{align}
The sum over $n$ brings in the rows of $U$:
\begin{equation}
\sum_n|\phi_{n\mathbf k}\rangle\langle\phi_{n\mathbf k}|
=\sum_{mm'}|\psi_{m\mathbf k}\rangle\Big(\sum_nU_{mn}(\mathbf k)U^*_{m'n}(\mathbf k)\Big)\langle\psi_{m'\mathbf k}| .
\end{equation}
The bracket is $(UU^\dagger)_{mm'}=\delta_{mm'}$. Summation over $\mathbf k$ yields \eqref{eq:P}.

\paragraph{Density.} Each Bloch state holds two electrons, so
\begin{equation}
n(\mathbf r)=2\sum_{m\mathbf k}|\psi_{m\mathbf k}(\mathbf r)|^2=2\langle\mathbf r|P|\mathbf r\rangle .
\end{equation}
Inserting the Wannier form of $P$ and the shift relation \eqref{eq:shift} gives \eqref{eq:n}.

\paragraph{Energy.} The Bloch functions are orthonormal eigenfunctions of $H$. At $\mathbf R=\mathbf 0$, definition \eqref{eq:w} therefore gives
\begin{equation}
\langle w_{n\mathbf 0}|H|w_{n\mathbf 0}\rangle
=\frac1N\sum_{\mathbf k}\sum_m|U_{mn}(\mathbf k)|^2\varepsilon_{m\mathbf k}.
\label{eq:single}
\end{equation}
A single term thus depends on $U$ through the weights $|U_{mn}|^2$. Summed over $n$, the weights of each band add up to $\sum_n|U_{mn}|^2=1$. Multiplication by 2 for spin gives \eqref{eq:E}.

\subsection*{Second derivation: Slater determinants}

This route starts from the many-electron state of the filled bands. For each spin it contains $K=JN$ electrons in one determinant.

\paragraph{Change of orbitals.} Number the Bloch functions by $i=(m,\mathbf k)$ and the Wannier functions by $s=(n,\mathbf R)$. Then \eqref{eq:w} reads $w_s=\sum_i\psi_iM_{is}$ with
\begin{equation}
M_{(m\mathbf k),(n\mathbf R)}=\frac{1}{\sqrt N}U_{mn}(\mathbf k)e^{-i\mathbf k\cdot\mathbf R}.
\end{equation}
This $K\times K$ matrix is unitary, because
\begin{equation}
(M^\dagger M)_{(n\mathbf R),(n'\mathbf R')}
=\frac1N\sum_{\mathbf k}e^{i\mathbf k\cdot(\mathbf R-\mathbf R')}\,(U^\dagger U)_{nn'}
=\delta_{nn'}\delta_{\mathbf R\mathbf R'} .
\end{equation}
The Wannier functions are therefore orthonormal. Let
\begin{equation}
\Phi_\psi=\frac{1}{\sqrt{K!}}\det[\psi_i(\mathbf r_j)],\qquad
\Phi_w=\frac{1}{\sqrt{K!}}\det[w_s(\mathbf r_j)],
\end{equation}
where $j$ numbers the rows. The matrix $[w_s(\mathbf r_j)]$ is the product of $[\psi_i(\mathbf r_j)]$ and $M$, so
\begin{equation}
\Phi_w=(\det M)\,\Phi_\psi,\qquad |\det M|=1 .
\label{eq:det}
\end{equation}
The two determinants differ by a phase factor and describe the same state.

\paragraph{Density matrix of a determinant.} For a normalised determinant $\Phi$ of orthonormal orbitals $\varphi_1,\dots,\varphi_K$, define
\begin{equation}
\gamma(\mathbf r,\mathbf r')=K\int\Phi(\mathbf r,\mathbf r_2,\dots,\mathbf r_K)\,
\Phi^*(\mathbf r',\mathbf r_2,\dots,\mathbf r_K)\,d\mathbf r_2\cdots d\mathbf r_K .
\label{eq:gamma}
\end{equation}
Expansion along the row of the first electron gives
\begin{equation}
\Phi=\frac{1}{\sqrt K}\sum_{s=1}^{K}(-1)^{s+1}\varphi_s(\mathbf r_1)\,\Phi^{(s)}(\mathbf r_2,\dots,\mathbf r_K),
\end{equation}
where $\Phi^{(s)}$ is the normalised determinant of the $K-1$ orbitals other than $\varphi_s$. The overlap of two determinants is the determinant of the overlaps of their orbitals. For $s\neq s'$, $\Phi^{(s)}$ contains $\varphi_{s'}$, which is orthogonal to every orbital in $\Phi^{(s')}$. The overlap matrix then has a row of zeros, so the $\Phi^{(s)}$ are orthonormal. The integral \eqref{eq:gamma} reduces to
\begin{equation}
\gamma(\mathbf r,\mathbf r')=\sum_{s=1}^{K}\varphi_s(\mathbf r)\varphi_s^*(\mathbf r').
\label{eq:lemma}
\end{equation}

\paragraph{Projector and density.} The phase in \eqref{eq:det} cancels in \eqref{eq:gamma}, so $\Phi_\psi$ and $\Phi_w$ have the same $\gamma$. Applying \eqref{eq:lemma} to each gives
\begin{equation}
\sum_{m\mathbf k}\psi_{m\mathbf k}(\mathbf r)\psi^*_{m\mathbf k}(\mathbf r')
=\sum_{n\mathbf R}w_{n\mathbf R}(\mathbf r)w^*_{n\mathbf R}(\mathbf r') ,
\end{equation}
which is \eqref{eq:P} in the position representation. One spin contributes the density $\gamma(\mathbf r,\mathbf r)$. The two spins together give $2\gamma(\mathbf r,\mathbf r)$, which with \eqref{eq:shift} is \eqref{eq:n}.

\paragraph{Energy.} By antisymmetry each of the $K$ electrons contributes equally to the expectation value of $\sum_jH(\mathbf r_j)$. Hence
\begin{equation}
\Big\langle\Phi\Big|\sum_jH(\mathbf r_j)\Big|\Phi\Big\rangle
=\int\big[H_{\mathbf r}\gamma(\mathbf r,\mathbf r')\big]_{\mathbf r'=\mathbf r}d\mathbf r
=\sum_{s}\langle\varphi_s|H|\varphi_s\rangle ,
\end{equation}
where $H_{\mathbf r}$ acts on the first argument. With Bloch orbitals the right-hand side is $\sum_{m\mathbf k}\varepsilon_{m\mathbf k}$. With Wannier orbitals it is $\sum_{n\mathbf R}\langle w_{n\mathbf R}|H|w_{n\mathbf R}\rangle$. Because $H$ commutes with lattice translations, the $N$ terms with the same $n$ are equal. Division by $N$ and multiplication by 2 for spin give \eqref{eq:E}.

\subsection*{What each route assumes}

Both routes use the periodic region of $N$ cells, orthonormal Bloch functions, a unitary $U$ at each allowed $\mathbf k$, full occupation of all $J$ bands, and equal orbitals for the two spins. Neither uses continuity of $U(\mathbf k)$, localisation of the $w_n$, or a gap between bands within the set.

The first route rests on the sum over $\mathbf R$ and on $UU^\dagger=1$. It assigns two electrons to each Bloch state and makes no use of a many-electron wave function. Its energy step uses the eigenvalue equation before the Wannier terms are summed.

The second route rests on the sum over $\mathbf k$ and on $U^\dagger U=1$. It needs a finite number of electrons and a state with one determinant for each spin. Its reduction to one cell uses the translation symmetry of $H$, and the eigenvalue equation enters when the energy is written with $\varepsilon_{m\mathbf k}$.

\subsection*{Application: bond functions shifted towards As}

\paragraph{Model.} Take a zinc blende model of the GaAs valence bands without spin--orbit coupling. As sites lie at $\mathbf R$, and their four Ga neighbours lie at $\mathbf R+\boldsymbol\tau_i$, $i=1,\dots,4$. The differences $\boldsymbol\tau_i-\boldsymbol\tau_j$ are lattice vectors. On each bond, an As hybrid $a_{i\mathbf R}$ and a Ga hybrid $g_{i\mathbf R}$ form the bond function
\begin{equation}
|b_{i\mathbf R}\rangle=\sqrt p\,|a_{i\mathbf R}\rangle+\sqrt{1-p}\,|g_{i\mathbf R}\rangle .
\end{equation}
All hybrids are taken as orthonormal. The assumed As weight $p=$ 0.7 exceeds one half, which is the sense in which the bond functions are shifted towards As. The model Hamiltonian does not couple the bond functions to the rest of the hybrid space. The four filled bands are those spanned by the bond functions, so $J=4$ and the $b_{i\mathbf R}$ are a valid set of Wannier functions.

\paragraph{Density.} The population of a hybrid $h$ is $2\langle h|P|h\rangle$. Equation \eqref{eq:P} gives $2p$ for each As hybrid and $2(1-p)$ for each Ga hybrid. An As site thus holds $8p=$ 5.60 electrons and a Ga site $8(1-p)=$ 2.40, and the two add up to the eight electrons of the cell.

The sum over $\mathbf R$ is essential here. The four functions with $\mathbf R=\mathbf 0$ surround one As site and put 0.600 electrons on each neighbouring Ga site. The Ga site at $\boldsymbol\tau_1$ receives its full population from the functions $b_{i,\boldsymbol\tau_1-\boldsymbol\tau_i}$, which belong to four different cells. Multiplying column $i$ of $U(\mathbf k)$ by $e^{-i\mathbf k\cdot(\boldsymbol\tau_1-\boldsymbol\tau_i)}$ relabels these four functions as the set with $\mathbf R=\mathbf 0$. The density of that set changes from a group around As to a group around Ga, while $P$ and $n(\mathbf r)$ stay the same.

\paragraph{Bands.} Let $E_b=\langle b_{i\mathbf R}|H|b_{i\mathbf R}\rangle$. Two different bond functions have the matrix element $-t_A$ if they share an As site and $-t_G$ if they share a Ga site, and all other elements vanish. The assumed values are $t_A=$ 2 eV and $t_G=$ 1 eV. With Bloch sums $N^{-1/2}\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}|b_{i\mathbf R}\rangle$,
\begin{equation}
H_{ij}(\mathbf k)=E_b\delta_{ij}-(1-\delta_{ij})\big[t_A+t_Ge^{i\mathbf k\cdot(\boldsymbol\tau_i-\boldsymbol\tau_j)}\big].
\end{equation}
Write $T=t_A+t_G$ and $S(\mathbf k)=\frac14\sum_ie^{i\mathbf k\cdot\boldsymbol\tau_i}$. The matrix is $(E_b+T)$ times the unit matrix minus $4t_Auu^\dagger+4t_Gvv^\dagger$, where $u_i=\frac12$ and $v_i=\frac12e^{i\mathbf k\cdot\boldsymbol\tau_i}$. Vectors orthogonal to $u$ and $v$ give two bands at $E_b+T$. In the span of $u$ and $v$ the subtracted matrix has trace $4T$ and determinant $16t_At_G(1-|S|^2)$, so the other two bands are
\begin{equation}
\varepsilon_\mp=E_b-T\mp2\sqrt{(t_A-t_G)^2+4t_At_G|S(\mathbf k)|^2}.
\label{eq:bands}
\end{equation}
Since $|S|\le1$, the highest valence energy is $E_b+T$. It is taken as the zero of energy, so $E_b=-T$. At $\Gamma$, where $|S|=1$, three bands meet at this energy.

\paragraph{Band energy.} In the bond functions every diagonal element is $E_b=$ −3.00 eV, and \eqref{eq:E} gives
\begin{equation}
E_{\rm cell}=2\cdot4E_b=-8(t_A+t_G),
\end{equation}
which is −24.0 eV in the model.

For comparison, build one Wannier function from each band in ascending order, on a region of $2\times2\times2$ cells. Its eight wave vectors are $\Gamma$ with $|S|^2=1$, four L points with $|S|^2=\frac14$ and three X points with $|S|^2=0$. The mean of the square root in \eqref{eq:bands} is
\begin{equation}
\bar s=\frac18\Big[T+4\sqrt{(t_A-t_G)^2+t_At_G}+3|t_A-t_G|\Big].
\end{equation}
By \eqref{eq:single} the Wannier energies are now the band averages $-2T-2\bar s=$ −9.23 eV, $-2T+2\bar s=$ −2.77 eV, and twice zero. They differ from the four equal bond energies, but $\bar s$ cancels in their sum $-4T$, and the factor 2 for spin returns the same $E_{\rm cell}$.